\section*{Stopping of a fast ion in a two-dimensional electron gas}

\section{One electron at rest}

Let an ion of charge $Z_1$ pass an electron at rest, at distance $b$, on a nearly straight line with speed $v$. Hartree atomic units are used, so $\hbar=m=e=1$. The forces along the track before and after closest approach cancel. The sideways momentum given to the electron is
\begin{equation}
\Delta p=\int_{-\infty}^{\infty}\frac{Z_1 b\,dt}{(b^2+v^2t^2)^{3/2}}=\frac{2Z_1}{bv},
\qquad \frac{(\Delta p)^2}{2}=\frac{2Z_1^2}{b^2v^2}.
\end{equation}
In a plane with $n$ electrons per unit area, a path element $dx$ meets $2n\,db\,dx$ electrons between $b$ and $b+db$, the 2 counting both sides of the track. Electrons farther than $b_0$ therefore take, per unit path,
\begin{equation}
2n\int_{b_0}^{\infty}\frac{2Z_1^2}{b^2v^2}\,db=\frac{4nZ_1^2}{v^2b_0}.
\end{equation}
The integral converges at large distance. In three dimensions the count is $2\pi b\,db$, the integrand becomes $1/b$, and a logarithm appears. In the plane close collisions dominate. For weak coupling they are limited by the electron wavelength, $b_0\sim1/v$, so the loss scales as $nZ_1^2/v$. The coefficient needs quantum mechanics.

\section{The statement}

The ion is a bare point charge, much heavier than an electron. It moves at constant non-relativistic velocity $\mathbf v$ in the plane of a strictly two-dimensional gas. The interaction is $1/r$, with two-dimensional Fourier transform $2\pi/q$. The stopping is $S=-dE/dx$. At leading order in $Z_1^2$ and at high speed,
\begin{equation}
S_0=\frac{2\pi^2nZ_1^2}{v}
\quad\Longleftrightarrow\quad
S_0=\frac{2\pi^2nZ_1^2e^4}{\hbar v}\ \text{(Gaussian units)}.
\label{main}
\end{equation}
The electron mass is absent. In a uniform medium of relative permittivity $\kappa$, each interaction is divided by $\kappa$ and $S_0$ by $\kappa^2$.

\section{First derivation: the golden rule}

\subsection{Electrons at rest}

If the ion gives momentum $\mathbf q$ to an electron at rest, it loses energy $\mathbf q\cdot\mathbf v$; the recoil term $q^2/2M$ vanishes for a heavy ion. The electron gains $q^2/2$. The golden rule gives the energy lost per unit time, and division by $v$ gives the loss per unit path:
\begin{equation}
S=\frac nv\int\frac{d^2q}{(2\pi)^2}\,2\pi\left(\frac{2\pi Z_1}{q}\right)^2(\mathbf q\cdot\mathbf v)\,
\delta\!\left(\mathbf q\cdot\mathbf v-\frac{q^2}{2}\right).
\end{equation}
The delta function lets us replace $\mathbf q\cdot\mathbf v$ by $q^2/2$, which cancels the $1/q^2$ of the squared interaction. The constants combine as $(2\pi)^{-2}\,2\pi\,(2\pi)^2/2=\pi$:
\begin{equation}
S=\frac{\pi nZ_1^2}{v}\int d^2q\,\delta\!\left(\mathbf q\cdot\mathbf v-\frac{q^2}{2}\right).
\end{equation}
Now put $\mathbf q=\mathbf v+\mathbf p$. Then $\mathbf q\cdot\mathbf v-q^2/2=(v^2-p^2)/2$, and with $s=p^2/2$, $ds=p\,dp$,
\begin{equation}
\int d^2q\,\delta\!\left(\mathbf q\cdot\mathbf v-\frac{q^2}{2}\right)
=2\pi\int_0^\infty ds\,\delta\!\left(\frac{v^2}{2}-s\right)=2\pi .
\end{equation}
This gives Eq.~(\ref{main}).

The allowed transfers lie on a circle of radius $v$ through $\mathbf q=0$, and each equal arc contributes equally to the loss. If $\varphi$ is the angle on the circle measured from $\mathbf q=0$, then $q=2v|\sin(\varphi/2)|$. The share of the loss with $q<Q$ is
\begin{equation}
P(Q)=\frac2\pi\arcsin\frac{Q}{2v}.
\label{share}
\end{equation}
It vanishes linearly as $Q\to0$, and $Q=v$ gives one third.

In three dimensions, with density $n_3$ and interaction $4\pi Z_1/q^2$, the same steps leave a factor $1/q^2$ uncancelled. The angular integral of the delta function is $2\pi/(qv)$, so
\begin{equation}
S_{3}=\frac{4n_3Z_1^2}{v}\int q^2dq\,\frac{1}{2q^2}\,\frac{2\pi}{qv}
=\frac{4\pi n_3Z_1^2}{v^2}\int\frac{dq}{q}.
\end{equation}
Every octave of $q$ now contributes equally. This is the Bethe logarithm, which needs a lower cutoff from binding or screening.

\subsection{Electrons in motion}

For an electron of velocity $\mathbf u$, the calculation holds in that electron's rest frame with $\mathbf w=\mathbf v-\mathbf u$ in place of $\mathbf v$. By symmetry the mean force is along $-\mathbf w$, so electrons of this velocity and density $n$ exert
\begin{equation}
\mathbf F=-2\pi^2nZ_1^2\,\frac{\mathbf w}{w^2}.
\end{equation}
The vector $\mathbf w/w^2$ is the field of a point charge in two-dimensional electrostatics, here in velocity space. By Gauss's theorem an isotropic ring of charge gives no field inside itself, and outside acts as if gathered at its centre. With $n_<(v)$ the density of electrons slower than the ion,
\begin{equation}
S=\frac{2\pi^2Z_1^2}{v}\,n_<(v).
\label{gauss}
\end{equation}

The Pauli principle does not change this. It multiplies the rate by $f_{\mathbf k}(1-f_{\mathbf k+\mathbf q})$. In the product term $f_{\mathbf k}f_{\mathbf k+\mathbf q}$, exchange the two states and reverse $\mathbf q$. The occupations and the energy condition are unchanged, but the loss $\mathbf q\cdot\mathbf v$ changes sign. The term integrates to zero.

At zero temperature, then, $S=S_0$ for every $v$ above the Fermi speed $v_F=\sqrt{2\pi n}$, within the unscreened Born model. Below it, $n_<=nv^2/v_F^2$ and
\begin{equation}
S=\frac{2\pi^2nZ_1^2v}{v_F^2}=\pi Z_1^2v .
\end{equation}
This is a friction proportional to speed and independent of density. Screening and strong coupling are serious for slow ions, so this second limit describes the model rather than a real slow ion.

\section{Second derivation: Coulomb scattering}

In the ion's frame, electrons of wave number $k=v$ stream onto a fixed charge. The force on the ion is the momentum removed from this stream. No expansion in $Z_1$ is needed.

\subsection{From phase shifts to stopping}

Let $\delta_m$ be the phase shift for angular momentum $m$, and $s_m=e^{2i\delta_m}$. Comparing the outgoing part of each partial wave with that of a plane wave gives, up to a constant phase,
\begin{equation}
f(\varphi)=\frac1{\sqrt{2\pi k}}\sum_{m=-\infty}^{\infty}(s_m-1)e^{im\varphi}.
\end{equation}
An electron deflected by $\varphi$ loses forward momentum $k(1-\cos\varphi)$. The incident flux is $nv$, so
\begin{equation}
S=nv^2\sigma_{\rm tr},\qquad
\sigma_{\rm tr}=\int_0^{2\pi}(1-\cos\varphi)|f|^2d\varphi .
\end{equation}
Since $1-\cos\varphi=\tfrac12|1-e^{i\varphi}|^2$, we need the Fourier coefficients of $(1-e^{i\varphi})f$. They are $(s_m-s_{m-1})/\sqrt{2\pi k}$, the $-1$ having cancelled. Parseval's theorem and $|s_m-s_{m-1}|^2=4\sin^2(\delta_m-\delta_{m-1})$ give
\begin{equation}
\sigma_{\rm tr}=\frac2k\sum_{m=-\infty}^{\infty}\sin^2(\delta_m-\delta_{m-1}).
\label{transport}
\end{equation}
The logarithmic Coulomb phase is common to all $m$ and drops out of the differences.

\subsection{The phase differences}

Let $u_m$ be $\sqrt r$ times the radial wave function, for $m\ge0$ and an attractive ion. It obeys
\begin{equation}
-u_m''+\left[\frac{m^2-1/4}{r^2}-\frac{2Z_1}{r}\right]u_m=k^2u_m .
\end{equation}
Put $\nu=m+\tfrac12$ and $W=\nu/r-Z_1/\nu$. Then
\begin{equation}
W^2\pm W'=\frac{\nu^2\mp\nu}{r^2}-\frac{2Z_1}{r}+\frac{Z_1^2}{\nu^2}.
\end{equation}
Here $\nu^2-\nu=m^2-\tfrac14$ and $\nu^2+\nu=(m+1)^2-\tfrac14$. With $A=d/dr-W$ and $A^\dagger=-d/dr-W$, the products are $A^\dagger A=-d^2/dr^2+W^2+W'$ and $AA^\dagger=-d^2/dr^2+W^2-W'$. These are the radial operators for $m$ and $m+1$, each plus the constant $Z_1^2/\nu^2$. Hence $Au_m$ solves the equation for $m+1$. Near the origin $u_m\propto r^\nu(1-Z_1r/\nu+\cdots)$, and the terms of order $r^{\nu-1}$ and $r^\nu$ in $Au_m$ cancel. So $Au_m$ is the regular solution.

Far away $u_m\propto\sin\theta_m$, where
\begin{equation}
\theta_m=kr+\eta\ln(2kr)-\left(m-\tfrac12\right)\frac\pi2+\delta_m,
\qquad \eta=\frac{Z_1}{v}.
\end{equation}
There $A$ gives
\begin{equation}
k\cos\theta_m+\frac{Z_1}{\nu}\sin\theta_m\ \propto\ \cos(\theta_m-\chi),
\qquad\tan\chi=\frac{\eta}{\nu}.
\end{equation}
This must be proportional to $\sin\theta_{m+1}=-\cos(\theta_m+\delta_{m+1}-\delta_m)$. Therefore $\delta_{m+1}-\delta_m=-\chi$ up to a multiple of $\pi$, and
\begin{equation}
\sin^2(\delta_{m+1}-\delta_m)=\frac{\eta^2}{(m+\frac12)^2+\eta^2}.
\end{equation}
A repulsive ion changes the sign of $\eta$ and leaves this unchanged.

\subsection{The sum and its two limits}

Because $\delta_{-m}=\delta_m$, the sum in Eq.~(\ref{transport}) is twice the sum over $m\ge0$. The partial-fraction series
\begin{equation}
\tanh\pi\eta=\frac{2\eta}{\pi}\sum_{m=0}^{\infty}\frac1{(m+\frac12)^2+\eta^2}
\end{equation}
then gives, with $k=v$,
\begin{equation}
S=4nv\,\eta^2\,\frac{\pi\tanh\pi\eta}{2\eta}
=2\pi n|Z_1|\tanh\frac{\pi|Z_1|}{v}.
\label{tanh}
\end{equation}
For $\pi|Z_1|/v\ll1$, $\tanh x=x-x^3/3+\cdots$ returns Eq.~(\ref{main}), with first relative correction $-(\pi Z_1/v)^2/3$. In the opposite limit $S\to2\pi n|Z_1|$, independent of speed. This is the classical regime: in the opening estimate, $b_0$ becomes of order $|Z_1|/v^2$, the distance at which the deflection is large.

\section{What each derivation assumes}

The golden rule needs weak coupling, $\pi|Z_1|/v\ll1$, but handles moving electrons and the Pauli principle easily. The phase shifts allow any coupling, but were used here for independent electrons at rest. Both take the ion as heavy and bare, and the layer as having no thickness. Both also leave out the response of the electrons to one another, which must be examined separately.

\subsection{Screening}

Let $\epsilon(q,\omega)$ be the dielectric function of the layer. The induced potential at the ion has Fourier components $(2\pi Z_1/q)(1/\epsilon-1)$ at $\omega=\mathbf q\cdot\mathbf v$. Its gradient gives the force. The real part of $1/\epsilon$ is even in $\omega$ and cancels between $\mathbf q$ and $-\mathbf q$, leaving
\begin{equation}
S=\frac{Z_1^2}{2\pi v}\int d^2q\,\frac{\mathbf q\cdot\mathbf v}{q}\,{\rm Im}\frac{-1}{\epsilon(q,\mathbf q\cdot\mathbf v)} .
\end{equation}
The four quadrants of angle contribute equally. With $\omega=qv\cos\theta$,
\begin{equation}
S=\frac{2Z_1^2}{\pi v}\int_0^\infty dq\int_0^{qv}
\frac{\omega\,d\omega}{\sqrt{q^2v^2-\omega^2}}\,{\rm Im}\frac{-1}{\epsilon(q,\omega)} .
\label{loss}
\end{equation}
At high frequency the electrons respond freely and $1/\epsilon-1\to2\pi nq/\omega^2$. The Kramers--Kronig relation turns this into the sum rule $\int_0^\infty\omega\,{\rm Im}(-1/\epsilon)\,d\omega=\pi^2nq$.

A simple model puts this whole weight at one frequency, $\omega_q^2=2\pi nq+q^4/4$. It joins the plasmon at small $q$ to single-electron recoil at large $q$. With $q=2vx$ and $\beta=\pi n/v^3$, Eq.~(\ref{loss}) becomes
\begin{equation}
S=\frac{4\pi nZ_1^2}{v}J,\qquad
J=\int\frac{dx}{\sqrt{1-\beta/x-x^2}},
\end{equation}
taken where the root is real. At $\beta=0$, $J=\pi/2$ and $S=S_0$.

For small $\beta$, divide the range at $\delta$ with $\beta\ll\delta\ll1$. Below $\delta$ the $x^2$ is negligible, and
\begin{equation}
\int_\beta^\delta\frac{dx}{\sqrt{1-\beta/x}}\simeq\delta-\frac\beta2+\frac\beta2\ln\frac{4\delta}{\beta}.
\end{equation}
Above $\delta$, write the integrand as $2\,\partial_c\sqrt{c-\beta/x-x^2}$ at $c=1$. Expanding the root to first order in $\beta$ before differentiating avoids a divergence at the upper end:
\begin{equation}
2\frac{\partial}{\partial c}\left[\int_\delta^{\sqrt c}\!\!\sqrt{c-x^2}\,dx-\frac{\beta}{2\sqrt c}\ln\frac{2\sqrt c}{\delta}\right]_{c=1}
\simeq\frac\pi2-\delta+\frac\beta2\left(\ln\frac2\delta-1\right).
\end{equation}
In the sum $\delta$ cancels, and
\begin{equation}
\frac{S}{S_0}\simeq1+\frac\beta\pi\left(\ln\frac8\beta-2\right).
\label{screen}
\end{equation}
A logarithm does occur, but in a correction that vanishes as $v\to\infty$.

The random-phase approximation (RPA) replaces the single frequency by the plasmon and the continuum of electron--hole pairs. For $n=0.10$ and $v=6.0$ atomic units, where $v_F=0.79$, Eq.~(\ref{loss}) was integrated numerically with the zero-temperature RPA dielectric function. Pairs give $0.9532\,S_0$ and the plasmon $0.0499\,S_0$, in total $1.0031\,S_0$. Equation~(\ref{screen}) also gives $1.0031\,S_0$.

\section{A proton in a GaAs quantum well}

Take a $3\,$keV proton moving along the middle of a well $5\,$nm wide. Rough typical parameters are $n=5\times10^{11}\,\mathrm{cm^{-2}}$, effective mass $m^*=0.067$, high-frequency permittivity $\kappa=10.9$ and gap $1.42\,$eV. The speed is $7.58\times10^5\,$m/s, or $0.3465$ atomic units, which is $2.5$ times the zero-temperature Fermi speed. At $300\,$K the gas is not degenerate: the Fermi energy of $18\,$meV lies below $k_BT=26\,$meV, and the proton is only $1.9$ times faster than the root-mean-square electron speed. The density is $1.400\times10^{-5}$ per square bohr, so
\begin{equation}
S_0=\frac{2\pi^2(1.400\times10^{-5})}{(10.9)^2(0.3465)}
=6.71\times10^{-6}\ \text{hartree/bohr}=0.0035\ \text{eV/nm}.
\end{equation}

The neglected effects can be sized one at a time, the rest held fixed. The factors do not simply multiply: Gauss's theorem holds only for the force $\mathbf w/w^2$, so once coupling or thickness changes that force the motion of the electrons matters again.

\emph{Coupling.} $\pi/(\kappa v)=0.83$ is not small. For electrons at rest, Eq.~(\ref{tanh}) multiplies $S_0$ by $\tanh(0.83)/0.83=0.82$. Applying it in each electron's rest frame and averaging over the electron velocities gives $0.80$ at zero temperature and $0.73$ at $300\,$K.

\emph{Screening.} With mass and permittivity restored, $\beta=\pi n/(\kappa m^{*2}v^3)=0.022$, and Eq.~(\ref{screen}) gives a factor $1.03$.

\emph{Temperature.} At $300\,$K, integrating the Fermi distribution up to $m^*v^2/2=0.11\,$eV shows that 98\% of the electrons are slower than the ion. By Eq.~(\ref{gauss}) the factor is $0.98$.

\emph{Thickness.} For the lowest state of an infinitely deep well, the interaction is reduced by $G(q)=\int(2/d)\cos^2(\pi z/d)\,e^{-q|z|}dz$. Averaging $G^2$ numerically over the circle of transfers gives $0.51$. A real barrier lets the state spread: for barriers of $0.25$ to $0.35\,$eV and barrier mass $0.092$ the average is $0.35$ to $0.37$. These values are for electrons at rest; with the thermal motion at $300\,$K included they become $0.53$ and $0.39$ to $0.41$. Excitation to the next subband would need $\Delta=0.67\,$eV. For an electron at rest in the plane, energy conservation then reads $\mathbf q\cdot\mathbf v=q^2/2m^*+\Delta$, because the recoil along the plane takes its share. So $\Delta$ cannot exceed the maximum of $qv-q^2/2m^*$, which is $m^*v^2/2=0.11\,$eV, and this excitation is closed in the model; for an ion at the centre it is also forbidden by parity. This does not carry over to a real well. With barriers of $0.25$ to $0.35\,$eV, escape from the well costs only $0.17$ to $0.26\,$eV, while an electron at the Fermi speed moving against the ion can take up to $m^*(v+v_F)^2/2=0.22\,$eV. The channel can thus open, but it is weak: with the well mass for motion along the plane, the golden rule gives it at most about $0.002\,S_0$ for these barriers up to $300\,$K.

\emph{Band shape.} The largest transfer in a parabolic band, $2m^*v^2=0.44\,$eV, is not small beside the gap; in the band below it rises to $0.60\,$eV. For a band $E(1+\alpha E)=k^2/2m^*$ with $\alpha=(1-m^*)^2/E_g$, numerical integration of the golden rule, without the change in Bloch overlap, gives $1.34$. The squared overlap of the same two-band model, $(1+\alpha E)/(1+2\alpha E)$ for an electron starting at rest, lowers this to $1.17$. Thickness and band shape together give $0.57$ if the confinement energy is left out of the band. Including that of the infinite well leaves $1.34$ unchanged but lowers $0.57$ to $0.49$. These two values omit the overlap, which by itself lowers $0.57$ to $0.51$. The hardest transfers reach above the L valleys of GaAs, roughly $0.3\,$eV up, so the one-parameter band is only a model there.

\emph{Lattice.} By Eq.~(\ref{share}), 19\% of the loss lies below a phonon energy of $36\,$meV, where a single high-frequency permittivity is doubtful. Weighting with $G^2$, which removes mainly the hard transfers, raises this share to about 30\% for infinite walls and to 38--39\% for the finite barriers above.

The strictly planar assumption thus fails most clearly, changing the result by a factor of two for infinite walls and two and a half to three for realistic barriers. Negligible thickness needs $2m^*vd\ll1$, while the Born result needs $v\gg\pi/\kappa$ for a proton. Together they require
\begin{equation}
d\ll\frac{\kappa}{2\pi m^*}=\frac{a^*}{2\pi}\approx1.4\ \text{nm},
\end{equation}
where $a^*=8.6\,$nm is the effective Bohr radius. The well does not meet this condition.

In a real crystal the proton also loses energy to the valence electrons of the host, roughly some tens of eV/nm at this energy, about ten thousand times the loss found here. It is also scattered by nuclei, may leave the well, and may not stay bare. The number $0.0035\,$eV/nm is therefore a model estimate of what the mobile carriers add, not the stopping power of GaAs.
